# AC current crowding and the capacitance that shunts the base resistance

**Student:** The base under an emitter stripe is a resistor feeding a junction. Why should that take more than one resistance and one junction admittance?

**Lecturer:** Because the base current leaves the resistor all along its length. Let us fix the premises and see what they give.

- The emitter stripe has width $W$ along $x$ and length $L$. The base contact runs along the edge $x=0$. The edge $x=W$ has no contact.
- The intrinsic base has a constant sheet resistance $R_{sh}$.
- The dc bias is the same at every $x$, so the small-signal junction admittance is spread evenly over the width.
- The emitter and the collector are equipotentials, and the collector is held at the emitter potential for the signal. The local signal voltage $v(x)$ between base and emitter then also acts on the collector junction.
- Currents and stored charges follow the local voltage without delay.
- Signals are small and vary as $e^{j\omega t}$.

For the whole stripe without any lateral voltage drop, the admittance seen by the base current is

$$Y=g_\pi+j\omega C .$$

Here $g_\pi>0$ is the input conductance, and $C>0$ is the sum of all capacitances charged through the base. The edge-to-edge resistance of the base is

$$R=\frac{R_{sh}W}{L}.$$

## The line equations

**Student:** Then write down what happens in one thin slice.

**Lecturer:** A slice of width $dx$ has series resistance $R_{sh}\,dx/L=R\,dx/W$ and junction admittance $Y\,dx/W$. Let $i(x)$ be the lateral base current, positive away from the contact. With $s=x/W$, Ohm's law and current conservation give

$$\frac{dv}{ds}=-R\,i,\qquad \frac{di}{ds}=-Y\,v .$$

Differentiate the first equation and insert the second:

$$\frac{d^2v}{ds^2}=RY\,v=u^2v,\qquad u^2=RY .$$

**Student:** A complex number has two square roots. Which one is $u$?

**Lecturer:** I take the root with $\operatorname{Re}u>0$. It exists because $RY$ has a positive real part. The final impedance will be even in $u$, so the other root would give the same impedance.

The general solution is

$$v=A\cosh[u(1-s)]+B\sinh[u(1-s)] .$$

From $i=-(1/R)\,dv/ds$ we get

$$i=\frac{u}{R}\left\{A\sinh[u(1-s)]+B\cosh[u(1-s)]\right\}.$$

No current can leave through the far edge, so $i(s=1)=0$, which forces $B=0$. At the contact $v(0)=V$, hence $A=V/\cosh u$:

$$v(s)=V\,\frac{\cosh[u(1-s)]}{\cosh u}.$$

**Student:** You divided by $\cosh u$. Could it vanish?

**Lecturer:** Its zeros have $u^2=-(n+1/2)^2\pi^2$ with integer $n$, which is real and negative. Our $u^2$ has a positive real part, so the division is allowed.

The contact current is $i(0)=(u/R)\,V\tanh u$. The input impedance is therefore

$$\boxed{Z=\frac{V}{i(0)}=R\,\frac{\coth u}{u}}$$

The voltage profile also shows the crowding. The far edge receives the fraction $1/\cosh u$ of the contact voltage, a complex number with both an amplitude and a phase.

## Where one third comes from

**Student:** I would have guessed a series resistance $R$, or perhaps $R/2$, since the current falls from its full value to zero. Does your formula contain either?

**Lecturer:** Expand it for small $u$. The series of the two hyperbolic functions give

$$u\coth u=\frac{1+\dfrac{u^2}{2}+\dfrac{u^4}{24}+\dots}{1+\dfrac{u^2}{6}+\dfrac{u^4}{120}+\dots}=1+a\,u^2+b\,u^4+\dots$$

Multiply by the denominator and compare powers:

$$a=\frac12-\frac16=\frac13,\qquad b=\frac1{24}-\frac1{120}-\frac a6=\frac1{30}-\frac1{18}=-\frac1{45}.$$

Since $Z=R\,(u\coth u)/u^2$ and $u^2=RY$,

$$\boxed{Z=\frac1Y+\frac R3-\frac{R^2Y}{45}+\dots}$$

The nearest zeros of $\sinh u/u$ are at $u=\pm j\pi$, so the series converges for $|RY|<\pi^2$.

**Student:** The algebra says $R/3$. What is wrong with my $R/2$?

**Lecturer:** It answers another question. To lowest order the junction current is uniform, so $i=I(1-s)$, where $I$ is the contact current. Integrating Ohm's law from the contact gives

$$V-v(s)=RI\left(s-\frac{s^2}{2}\right).$$

At the far edge the drop is $RI/2$, which is your value. But the junction current is collected over the whole width:

$$I=Y\int_0^1v\,ds=Y\left[V-RI\left(\frac12-\frac16\right)\right]=Y\left(V-\frac{RI}{3}\right).$$

Solving for $V/I$ gives $1/Y+R/3$. The resistance $R/3$ measures the drop to the average junction voltage.

## The negative third term

**Student:** The next term has a minus sign. Have you just put a negative component into a passive base?

**Lecturer:** No, it reduces a positive one. By convention, let us define the base impedance as what must stand in series with the undivided junction:

$$Z_b=Z-\frac1Y=\frac R3-\frac{R^2Y}{45}+\dots$$

Now try a resistor $r_{bi}=R/3$ with an unknown admittance $Y_p$ in parallel. For small $r_{bi}Y_p$,

$$\frac{r_{bi}}{1+r_{bi}Y_p}=r_{bi}-r_{bi}^2Y_p+\dots=\frac R3-\frac{R^2}{9}Y_p+\dots$$

Matching the second terms requires $Y_p/9=Y/45$, so

$$\boxed{r_{bi}=\frac R3,\qquad Y_p=\frac Y5=\frac{g_\pi}{5}+j\omega\,\frac C5}$$

The shunt capacitance is $C/5$. Every component is positive.

**Student:** I wanted a capacitor, and you hand me a conductance $g_\pi/5$ as well. Can I throw it away?

**Lecturer:** Not at dc, where the capacitor carries no current and $g_\pi/5$ supplies the whole second-order correction. As the frequency rises, the ratio of the two parts of $Y_p$ is $g_\pi/(\omega C)$, which tends to zero. The capacitor then dominates the shunt branch.

**Student:** And the physical reason for a capacitor across a resistor?

**Lecturer:** Charge for the part of the junction near the contact passes through little base resistance. When $|Y|$ grows, the voltage profile falls more steeply, and a larger share of the current enters near the contact. In the lumped circuit, the shunt branch represents this easier path.

## How good is the lumped circuit?

**Student:** You matched two terms. Why should I trust the circuit beyond them?

**Lecturer:** Compare the next term. Carrying the division of the series one step further gives the coefficient

$$\frac1{720}-\frac1{5040}-\frac a{120}-\frac b6=\frac2{945}$$

for $u^6$ in $u\coth u$, which means $2Ru^4/945$ in $Z_b$. The lumped circuit is

$$Z_{b,l}=\frac{R/3}{1+RY/15}=R\left(\frac13-\frac{u^2}{45}+\frac{u^4}{675}-\dots\right).$$

The difference starts as

$$Z_b-Z_{b,l}=c\,R\,u^4+\dots=c\,R^3Y^2+\dots,\qquad c=\frac2{945}-\frac1{675}.$$

So the circuit is correct through first order in $Y$, and its first error is of second order.

**Student:** Then I could push it to any frequency I like?

**Lecturer:** Let us test that within the same line model. As $\omega\to\infty$, $Y$ approaches $j\omega C$, so $\operatorname{Re}u$ approaches $\sqrt{\omega RC/2}$ and grows without bound. From

$$\coth u-1=\frac{2}{e^{2u}-1}$$

it follows that $\coth u\to1$. Hence

$$\boxed{Z\to\frac Ru=\sqrt{\frac RY}}$$

with the phase tending to $-\pi/4$ and the magnitude falling as $\omega^{-1/2}$.

For the lumped circuit, the base part tends to $(R/3)/(RY/15)=5/Y$. Adding the junction gives $6/Y$, with phase tending to $-\pi/2$ and magnitude falling as $\omega^{-1}$. The two laws differ, so the lumped circuit cannot replace the line in this limit.

**Student:** Does the limiting impedance still know how wide the emitter is?

**Lecturer:** It does not. At fixed $L$ and fixed admittance per area, both $R$ and $Y$ are proportional to $W$, so $R/Y$ is independent of $W$. The signal has decayed before it reaches the far edge, and widening the stripe adds junction area that receives no signal.

## Contacts on both sides

**Student:** My layout has a base contact on each side of the emitter. Must I start again?

**Lecturer:** Symmetry does the work, provided both contacts carry the same voltage. No lateral current crosses the midline, so each half is a one-sided stripe with resistance $R/2$ and admittance $Y/2$. Each half has $u_h^2=(R/2)(Y/2)=u^2/4$, and the two halves are in parallel:

$$Z_2=\frac12\cdot\frac R2\,\frac{\coth(u/2)}{u/2}=\frac1Y+\frac R{12}-\frac{R^2Y}{720}+\dots$$

The resistance is now $R/12$. The shunt admittance follows from $(R/12)^2Y_p=R^2Y/720$, which again gives $Y_p=Y/5$. The second contact divides the resistance by four and leaves the shunt capacitance at $C/5$.

## A silicon stripe at high frequency

**Student:** Give me numbers, with one contact. Take a silicon transistor with an emitter 1 µm wide, at 5 GHz and 300 K.

**Lecturer:** We need a model transistor. I assume an emitter length of 10 µm, a base sheet resistance of 5000 Ω per square, a collector current $I_C$ of 0.5 mA and a constant current gain $\beta$ of 100. I also assume a transit time $\tau_F$ of 5 ps, and depletion layers of thickness $w_E$ = 40 nm at the emitter and $w_C$ = 200 nm at the collector. The relative permittivity of silicon is 11.7 (compiled value, Ioffe Institute).

Let the collector current vary as $e^{V_{BE}/V_T}$, where $V_{BE}$ is the base–emitter voltage and $V_T=k_BT/q$. Let the stored transit charge be $\tau_FI_C$. Differentiating the base current $I_C/\beta$ and the transit charge, and adding the two parallel-plate depletion capacitances, gives

$$g_\pi=\frac{I_C}{\beta V_T},\qquad C=\frac{\tau_FI_C}{V_T}+\varepsilon_r\varepsilon_0WL\left(\frac1{w_E}+\frac1{w_C}\right).$$

The model has $C$ = 128 fF and $R$ = 500 Ω. With $\omega=2\pi f$, the real part of $RY$ is 0.0967 and the imaginary part is 2.01. Its magnitude is below $\pi^2$, so the series converges.

**Student:** Wait. You assumed a uniform dc bias, but the dc base current also flows sideways. Is your own premise satisfied?

**Lecturer:** Estimate the drop with uniform injection. The far-edge result from before gives $I_BR/2$ for a dc base current $I_B=I_C/\beta$. Divided by $V_T$, this is $g_\pi R/2$ = 0.0484. The exponential law then puts the far-edge current density at 0.953 of its value at the contact. The model treats this ratio as one.

**Student:** Accepted. How crowded is the signal?

**Lecturer:** The far edge has $|1/\cosh u|$ = 0.747 of the contact amplitude, and it lags the contact by 48.9 degrees.

The lumped base is a resistor $R/3$ = 167 Ω, shunted by $C/5$ = 25.6 fF and the conductance $g_\pi/5$. Compare three versions of the base impedance:

| Description | Real part (Ω) | Imaginary part (Ω) |
|---|---|---|
| Distributed, $Z-1/Y$ | 162 | −21.1 |
| $R/3$ shunted by $Y/5$ | 163 | −21.6 |
| $R/3$ alone | 167 | 0 |

Relative to the magnitude of the distributed value, the resistor alone is wrong by 13 percent. With the shunt, the error is 0.75 percent.

**Student:** Does your error formula predict that remainder?

**Lecturer:** The leading term $c\,R|RY|^2$ is 1.28 Ω, and the computed difference is 1.22 Ω.

**Student:** And could I have used the high-frequency limit here instead?

**Lecturer:** For the total impedance, replacing $\coth u$ by one makes an error of 24 percent of $|R/u|$. In this model, at this frequency, the lumped circuit is the closer description. The full input impedance from the line formula has a real part of 174 Ω and an imaginary part of −270 Ω.